# Cohesion, oxidation and solvation in metal-ion release through interconnect barriers: a numerical check

```python
"""Ion release from a metal into a dielectric, and the barrier it requires.

Result under test:
  release cost = cohesion + ionization - z*electron_level - Born energy
  flux without barrier J0 = v*N*exp(-cost/kT) / (y*K1(y))
  flux with barrier 1/J = thickness/permeability + 1/J0
z: ion charge number; electron_level: depth below the dielectric's vacuum
level at which electrons are accepted (metal contact or oxidant);
v: drift velocity; N: site density; y: image-force lowering divided by kT.
Energies in eV, lengths in nm unless a name says cm.
The cobalt-like inputs are rough typical values; the others are round
model parameters. The effective ion radius is chosen to
put the cobalt-like metal near its threshold, so the release costs are not
typical of cobalt. The fluxes are steady-state values for dilute ions.
Crowding of ions near the contact is left out; where it is strong, as it can
be for the cobalt-like metal with an oxidant or a small radius, J0 and the
crossovers need not give the true order of the metals.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigvalsh, toeplitz
from scipy.optimize import brentq
from scipy.special import kve

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
temperature = 378.0
kT = const.k * temperature / const.e
permittivity = 3.0
field_MV_cm = 1.0
field = 0.1 * field_MV_cm                                # V/nm
contact_level = 5.0
oxidant_level = 5.5
oxide_stability = 2.0
site_density = 1e22                                      # cm^-3
hop_length, attempt_rate, migration_energy = 0.3, 1e13, 0.8
dose, years = 1e11, 10.0                                 # cm^-2, yr
permeability = 6e-5                                      # cm^-1 s^-1
allowed_flux = dose / (years * const.Julian_year)
diffusivity = ((hop_length * 1e-7)**2 * attempt_rate
               * np.exp(-migration_energy / kT))         # cm^2/s

weak = dict(z=1, cohesion=3.0, ionization=7.5)
strong = dict(z=2, cohesion=4.4, ionization=25.0)        # cobalt-like
weak_other = dict(z=2, cohesion=3.0, ionization=27.5)
strong_other = dict(z=1, cohesion=4.4, ionization=7.9)
radius_equal, radius_small = 0.110, 0.105


def born(z, radius, k):
    return z**2 * COULOMB * (1 - 1 / k) / (2 * radius)


def release_cost(metal, radius=radius_equal, k=permittivity,
                 level=contact_level):
    return (metal["cohesion"] + metal["ionization"] - metal["z"] * level
            - born(metal["z"], radius, k))


def image_lowering(z, k=permittivity):
    return z**1.5 * np.sqrt(COULOMB * field / k)


def drift_velocity(z):
    return diffusivity * z * field * 1e7 / kT            # cm/s


def log_bare_flux(cost, z, k=permittivity):
    y = image_lowering(z, k) / kT
    log_yK1 = np.log(y * kve(1, y)) - y
    return np.log(site_density * drift_velocity(z)) - log_yK1 - cost / kT


def threshold(z, k=permittivity):
    return kT * (log_bare_flux(0.0, z, k) - np.log(allowed_flux))


def barrier_thickness(cost, z):
    bare = np.exp(log_bare_flux(cost, z))
    return max(0.0, permeability * (1 / allowed_flux - 1 / bare)) * 1e7


# Ion removal with its electron left behind: finite chain against bulk cycle.
def chain_energy(sites, electrons, atom_level, t1, t2):
    row = np.zeros(sites)
    row[:3] = atom_level, -t1, -t2
    levels = np.repeat(eigvalsh(toeplitz(row)), 2)
    return levels[:electrons].sum()


atom_level, t1, t2 = -5.0, 1.0, 0.15
chain_cohesion = 4 * t1 / np.pi
chain_ionization = -atom_level
chain_work_function = -(atom_level + 2 * t2)
cycle_value = chain_cohesion + chain_ionization - chain_work_function
chain_errors = []
for sites in (300, 1200):
    direct_value = (chain_energy(sites - 1, sites, atom_level, t1, t2)
                    - chain_energy(sites, sites, atom_level, t1, t2))
    chain_errors.append(abs(direct_value - cycle_value))
# The remaining error is the finite level spacing, of order t1/sites.
assert chain_errors[1] < 0.01
assert chain_errors[1] < 0.5 * chain_errors[0]

# Born energy from the electrostatic field energy outside the ion.
def field_energy(z, radius, k):
    radius_m = radius * 1e-9

    def shell(s):
        r = s * radius_m
        electric = z * const.e / (4 * np.pi * const.epsilon_0 * k * r**2)
        density = 0.5 * k * const.epsilon_0 * electric**2
        return density * 4 * np.pi * r**2 * radius_m / const.e
    return quad(shell, 1, np.inf)[0]


for z in (1, 2):
    gain = (field_energy(z, radius_equal, 1.0)
            - field_energy(z, radius_equal, permittivity))
    assert abs(gain - born(z, radius_equal, permittivity)) < 1e-6

# Reaction energies from species balance, with step multiplicities solved.
# Species: solid atom, gas atom, gas ion, dissolved ion, vacuum electron,
# Fermi electron, oxidant, reduced oxidant, oxide.
z = strong["z"]
oxide_binding = (oxide_stability + strong["cohesion"]
                 + strong["ionization"] - z * oxidant_level)
steps = np.array([
    [-1, 1, 0, 0, 0, 0, 0, 0, 0],
    [0, -1, 1, 0, z, 0, 0, 0, 0],
    [0, 0, 0, 0, -1, 1, 0, 0, 0],
    [0, 0, -1, 1, 0, 0, 0, 0, 0],
    [0, 0, 0, 0, -1, 0, -1, 1, 0],
    [0, 0, -1, 0, 0, 0, 0, -z, 1]], dtype=float)
step_energies = np.array([
    strong["cohesion"], strong["ionization"], -contact_level,
    -born(z, radius_equal, permittivity), -oxidant_level, -oxide_binding])


def balanced_energy(target):
    target = np.array(target, dtype=float)
    counts = np.linalg.lstsq(steps.T, target, rcond=None)[0]
    assert np.allclose(steps.T @ counts, target, atol=1e-10)
    return counts @ step_energies, counts


clean_balance, _ = balanced_energy([-1, 0, 0, 1, 0, z, 0, 0, 0])
oxidant_balance, _ = balanced_energy([-1, 0, 0, 1, 0, 0, -z, z, 0])
oxide_balance, oxide_counts = balanced_energy([0, 0, 0, 1, 0, 0, 0, z, -1])
strong_oxidized = release_cost(strong, level=oxidant_level)
strong_from_oxide = strong_oxidized + oxide_stability
assert abs(clean_balance - release_cost(strong)) < 1e-9
assert abs(oxidant_balance - strong_oxidized) < 1e-9
assert abs(oxide_balance - strong_from_oxide) < 1e-9
assert np.max(np.abs(oxide_counts[:2])) < 1e-10

# Two reversible release channels: time evolution against stationary density.
rate1, rate2, density1, density2 = 3.0, 1.0, 1.0, 20.0
evolution = solve_ivp(
    lambda t, c: rate1 * (1 - c / density1) + rate2 * (1 - c / density2),
    (0, 20), [0.0], rtol=1e-9, atol=1e-11)
mixed_density = (rate1 + rate2) / (rate1 / density1 + rate2 / density2)
assert abs(evolution.y[0, -1] - mixed_density) < 1e-6
assert density1 < mixed_density < density2

# Image charge: the induced surface charge screens the metal and attracts.
def induced_potential(ion_distance, point_distance):
    return -quad(lambda rho: ion_distance * rho
                 / ((ion_distance**2 + rho**2)**1.5
                    * np.sqrt(point_distance**2 + rho**2)), 0, np.inf)[0]


ion_distance, depth = 1.3, 0.5
assert abs(induced_potential(ion_distance, depth)
           + 1 / (ion_distance + depth)) < 1e-7
image_energy = (0.5 * z**2 * COULOMB / permittivity
                * induced_potential(ion_distance, ion_distance))
assert abs(image_energy + z**2 * COULOMB
           / (4 * permittivity * ion_distance)) < 1e-7

# Barrier and image-force region in series: steady state of a hopping lattice.
spacing, barrier_length, barrier_density = 0.025, 1.0, 750.0
image_scaled = COULOMB / (4 * permittivity * kT)
field_scaled = field / kT
positions = np.arange(0.4, 8.0, spacing)
equilibrium = np.concatenate([
    np.full(int(round(barrier_length / spacing)) + 1, barrier_density),
    np.exp(image_scaled / positions + field_scaled * positions)])
exchange = np.sqrt(equilibrium[:-1] * equilibrium[1:]) / spacing
forward = exchange / equilibrium[:-1]
backward = exchange / equilibrium[1:]
size = len(equilibrium)
balance = np.eye(size)
source = np.zeros(size)
source[0] = barrier_density
for i in range(1, size - 1):
    balance[i, i - 1] = forward[i - 1]
    balance[i, i] = -(backward[i - 1] + forward[i])
    balance[i, i + 1] = backward[i]
density = np.linalg.solve(balance, source)
lattice_flux = forward[-1] * density[-2]
y = image_lowering(1) / kT
dielectric_resistance = y * kve(1, y) * np.exp(-y) / field_scaled
series_flux = 1 / (barrier_length / barrier_density + dielectric_resistance)
# One percent covers the lattice spacing and the omitted first 0.4 nm.
assert abs(lattice_flux / series_flux - 1) < 0.01

# Worked cases: each is (label, cost, charge).
cases = [
    ("A clean", release_cost(weak), 1),
    ("B clean, equal radius", release_cost(strong), 2),
    ("B clean, small radius", release_cost(strong, radius_small), 2),
    ("A with oxidant", release_cost(weak, level=oxidant_level), 1),
    ("B with oxidant", strong_oxidized, 2),
    ("B from compact oxide", strong_from_oxide, 2)]
log_flux = {name: log_bare_flux(cost, charge) for name, cost, charge in cases}
assert log_flux["B clean, equal radius"] < log_flux["A clean"]
assert log_flux["B clean, small radius"] > log_flux["A clean"]
assert log_flux["B with oxidant"] > log_flux["A with oxidant"]

# Crossovers: closed formulas against direct root search on the fluxes.
margin_weak = release_cost(weak) - threshold(1)
margin_strong = release_cost(strong) - threshold(2)
advantage = margin_strong - margin_weak
level_cross = contact_level + advantage / (strong["z"] - weak["z"])
radius_cross = (strong["z"]**2 * COULOMB * (1 - 1 / permittivity) / 2
                / (born(2, radius_equal, permittivity) + advantage))


def flux_gap(radius=radius_equal, k=permittivity, level=contact_level):
    return (log_bare_flux(release_cost(strong, radius, k, level), 2, k)
            - log_bare_flux(release_cost(weak, radius_equal, k, level), 1, k))


level_root = brentq(lambda value: flux_gap(level=value), 4.5, 6.5)
radius_root = brentq(lambda value: flux_gap(radius=value), 0.09, 0.13)
permittivity_cross = brentq(lambda value: flux_gap(k=value), 2.5, 4.5)
assert abs(level_root - level_cross) < 1e-8
assert abs(radius_root - radius_cross) < 1e-8

# Competing charge states must carry less flux than the assumed ones.
weak_other_cost = release_cost(weak_other)
strong_other_cost = release_cost(strong_other)
assert log_bare_flux(weak_other_cost, 2) < log_flux["A clean"]
assert log_bare_flux(strong_other_cost, 1) < log_flux["B clean, equal radius"]

# Sizes of neglected effects.
hop_argument = 2 * field * hop_length / (2 * kT)
nonlinear_ratio = np.sinh(hop_argument) / hop_argument
dose_field = (2 * const.e * dose * 1e4
              / (permittivity * const.epsilon_0) * 1e-8)
near_field = 2 * COULOMB / (permittivity * radius_equal**2) * 10
image_position = np.sqrt(2 * COULOMB / (4 * permittivity * field))

print(f"T = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"k = {permittivity:.1f}, field = {field_MV_cm:.1f} MV/cm")
for name, metal in (("A", weak), ("B (cobalt-like)", strong)):
    print(f"{name}: z = {metal['z']}, cohesion = {metal['cohesion']:.1f} eV,"
          f" ionization = {metal['ionization']:.1f} eV")
print(f"Contact level W = {contact_level:.1f} eV")
print(f"Oxidant level = {oxidant_level:.1f} eV")
print(f"Oxide stability G = {oxide_stability:.1f} eV per metal atom")
print(f"Radii: equal {radius_equal:.3f} nm, small {radius_small:.3f} nm")
for name, metal in (("A", weak), ("B", strong)):
    gas_cost = release_cost(metal) + born(metal["z"], radius_equal,
                                          permittivity)
    print(f"{name}: cost before solvation = {gas_cost:.3f} eV, Born ="
          f" {born(metal['z'], radius_equal, permittivity):.3f} eV")
print(f"B: Born, small radius = {born(2, radius_small, permittivity):.3f} eV")
print(f"Site density = {site_density:.1e} cm^-3")
print(f"Hop = {hop_length:.1f} nm, attempts = {attempt_rate:.1e} s^-1,"
      f" migration = {migration_energy:.1f} eV")
print(f"Ion diffusivity = {diffusivity:.3e} cm2/s")
print(f"Dose = {dose:.1e} cm^-2 in {years:.0f} yr")
print(f"Allowed flux = {allowed_flux:.1f} cm^-2 s^-1")
print(f"Barrier permeability = {permeability:.1e} cm^-1 s^-1")
print(f"Limiting thickness = {permeability / allowed_flux * 1e7:.3f} nm")
for charge in (1, 2):
    print(f"z = {charge}: drift = {drift_velocity(charge):.3e} cm/s,"
          f" image lowering = {image_lowering(charge):.3f} eV,"
          f" threshold = {threshold(charge):.3f} eV")
for name, cost, charge in cases:
    print(f"{name}: cost = {cost:.3f} eV,"
          f" J0 = {np.exp(log_flux[name]):.2e} cm^-2 s^-1,"
          f" L = {barrier_thickness(cost, charge):.3f} nm")
print(f"B advantage over A, clean = {advantage:.3f} eV")
print(f"Crossover radius of B = {radius_cross:.4f} nm")
print(f"Crossover oxidant level = {level_cross:.3f} eV")
print(f"Crossover permittivity = {permittivity_cross:.3f}")
print(f"A as z=2: ionization = {weak_other['ionization']:.1f} eV,"
      f" cost = {weak_other_cost:.3f} eV")
print(f"B as z=1: ionization = {strong_other['ionization']:.1f} eV,"
      f" cost = {strong_other_cost:.3f} eV")
print(f"Chain test: cycle = {cycle_value:.4f} eV,"
      f" direct (1200 sites) = {direct_value:.4f} eV")
print(f"Lattice flux / series formula = {lattice_flux / series_flux:.4f}")
print(f"Two-channel test density = {mixed_density:.3f}"
      f" (limits {density1:.0f} and {density2:.0f})")
print(f"Neglected: 0.1 V contact dipole, z=2 = {2 * 0.1:.2f} eV")
print(f"Neglected: nonlinear hopping factor, z=2 = {nonlinear_ratio:.3f}")
print(f"Neglected: field of full z=2 dose = {dose_field:.3f} MV/cm")
print(f"Neglected: Born field at ion, z=2 = {near_field:.0f} MV/cm")
print(f"Neglected: entropy of 5 k = {5 * kT:.3f} eV")
print(f"Image maximum, z=2 = {image_position:.2f} nm from contact")
print(f"Permeability factor per 0.1 eV = {np.exp(0.1 / kT):.1f}")
print("all good")
```

It prints:

```
T = 378 K, kT = 0.03257 eV
k = 3.0, field = 1.0 MV/cm
A: z = 1, cohesion = 3.0 eV, ionization = 7.5 eV
B (cobalt-like): z = 2, cohesion = 4.4 eV, ionization = 25.0 eV
Contact level W = 5.0 eV
Oxidant level = 5.5 eV
Oxide stability G = 2.0 eV per metal atom
Radii: equal 0.110 nm, small 0.105 nm
A: cost before solvation = 5.500 eV, Born = 4.364 eV
B: cost before solvation = 19.400 eV, Born = 17.454 eV
B: Born, small radius = 18.285 eV
Site density = 1.0e+22 cm^-3
Hop = 0.3 nm, attempts = 1.0e+13 s^-1, migration = 0.8 eV
Ion diffusivity = 1.941e-13 cm2/s
Dose = 1.0e+11 cm^-2 in 10 yr
Allowed flux = 316.9 cm^-2 s^-1
Barrier permeability = 6.0e-05 cm^-1 s^-1
Limiting thickness = 1.893 nm
z = 1: drift = 5.959e-06 cm/s, image lowering = 0.219 eV, threshold = 1.250 eV
z = 2: drift = 1.192e-05 cm/s, image lowering = 0.620 eV, threshold = 1.657 eV
A clean: cost = 1.136 eV, J0 = 1.02e+04 cm^-2 s^-1, L = 1.835 nm
B clean, equal radius: cost = 1.946 eV, J0 = 4.45e-02 cm^-2 s^-1, L = 0.000 nm
B clean, small radius: cost = 1.115 eV, J0 = 5.36e+09 cm^-2 s^-1, L = 1.893 nm
A with oxidant: cost = 0.636 eV, J0 = 4.74e+10 cm^-2 s^-1, L = 1.893 nm
B with oxidant: cost = 0.946 eV, J0 = 9.57e+11 cm^-2 s^-1, L = 1.893 nm
B from compact oxide: cost = 2.946 eV, J0 = 2.07e-15 cm^-2 s^-1, L = 0.000 nm
B advantage over A, clean = 0.402 eV
Crossover radius of B = 0.1075 nm
Crossover oxidant level = 5.402 eV
Crossover permittivity = 3.203
A as z=2: ionization = 27.5 eV, cost = 3.046 eV
B as z=1: ionization = 7.9 eV, cost = 2.936 eV
Chain test: cycle = 1.5732 eV, direct (1200 sites) = 1.5740 eV
Lattice flux / series formula = 0.9988
Two-channel test density = 1.311 (limits 1 and 20)
Neglected: 0.1 V contact dipole, z=2 = 0.20 eV
Neglected: nonlinear hopping factor, z=2 = 1.147
Neglected: field of full z=2 dose = 0.121 MV/cm
Neglected: Born field at ion, z=2 = 793 MV/cm
Neglected: entropy of 5 k = 0.163 eV
Image maximum, z=2 = 1.55 nm from contact
Permeability factor per 0.1 eV = 21.5
all good
```
